# Simulating Rashba Spin Relaxation and Finding Where Motional Narrowing Fails

Take a quantum well with a mobility of 20000 cm²/Vs, in which electron spins precess at 3.808 rad/ps about an axis that turns with the electron's direction of motion. The motional-narrowing formula gives a lifetime of 0.141 ps for spins started perpendicular to the well. After 0.856 ps it leaves 0.2% of the initial polarization. A simulation of 100000 electrons gives −41% at that time: the polarization is large and reversed. With the mobility lowered to 2000 cm²/Vs and all else held fixed, the same formula gives the decay rate to within 4%.

Two flights of one electron, worked by hand, show why.

## One flight

The electrons move in the $xy$ plane with wavevector $\mathbf k=k(\cos\varphi,\sin\varphi,0)$. Their Rashba energy is

$$H=\alpha(k_y\sigma_x-k_x\sigma_y)=\frac{\hbar}{2}\,\boldsymbol\Omega\cdot\boldsymbol\sigma .$$

Comparing the two forms gives

$$\boldsymbol\Omega=\Omega_0(\sin\varphi,-\cos\varphi,0),\qquad \Omega_0=\frac{2\alpha k}{\hbar}.$$

Let $\mathbf S=\langle\boldsymbol\sigma\rangle$, a unit vector for a pure spin state. From $dS_b/dt=(i/\hbar)\langle[H,\sigma_b]\rangle$ and $[\sigma_a,\sigma_b]=2i\epsilon_{abc}\sigma_c$,

$$\frac{dS_b}{dt}=\frac i2\,\Omega_a\,(2i\epsilon_{abc})S_c=-\epsilon_{abc}\Omega_aS_c=(\boldsymbol\Omega\times\mathbf S)_b .$$

The spin component along $\boldsymbol\Omega$ stays constant. For the other two, let $S_k=S_x\cos\varphi+S_y\sin\varphi$ be the component along the motion. The $z$ component of the cross product is $\Omega_xS_y-\Omega_yS_x=\Omega_0S_k$. Its in-plane part contains $-\Omega_0S_z(\cos\varphi,\sin\varphi)$. Hence

$$\dot S_z=\Omega_0S_k,\qquad \dot S_k=-\Omega_0S_z .$$

A flight of duration $t$ therefore rotates the pair by $a=\Omega_0t$:

$$S_z\to S_z\cos a+S_k\sin a,\qquad S_k\to S_k\cos a-S_z\sin a. \tag{1}$$

## Two flights by hand

Start with $\mathbf S=(0,0,1)$ and let the electron fly along $+x$ until $a=60^\circ$. Equation (1) gives $S_z=\cos60^\circ=1/2$ and $S_x=-\sin60^\circ$.

A collision now sends the electron along $+x$, $-x$, $+y$ or $-y$ with equal probability. It changes the motion and leaves the spin alone. What changes is $S_k$, because $k$ points elsewhere: it becomes $-\sin60^\circ$, $+\sin60^\circ$, $0$ and $0$ in the four cases. After a second flight of $60^\circ$, equation (1) gives:

- Forward: $S_z=\cos^2 60^\circ-\sin^2 60^\circ=-1/2$. The rotations add.
- Backward: $S_z=\cos^2 60^\circ+\sin^2 60^\circ=1$. The second flight undoes the first.
- Sideways, either way: $S_z=\cos^2 60^\circ=1/4$.

The mean is $(-1/2+1+1/4+1/4)/4=1/4=\cos^260^\circ$. The sine terms have cancelled.

This cancellation repeats at each collision that makes the new direction independent of the old one and evenly distributed, since the mean of the new $S_k$ is then zero. After $N$ flights of equal angle $a$,

$$\langle S_z\rangle=\cos^Na .$$

For small $a$, $\cos a\approx e^{-a^2/2}$, and the mean decays as $e^{-Na^2/2}$. If flight times have the density $e^{-t/\tau}/\tau$, their mean square is $2\tau^2$. The average loss per flight is then $\langle a^2\rangle/2=\Omega_0^2\tau^2$. With $1/\tau$ flights per unit time, the rate is

$$R_{\rm DP}=\Omega_0^2\tau ,\tag{2}$$

the Dyakonov–Perel rate in the motional-narrowing limit. More frequent collisions shorten the steps of the spin's random walk and slow the relaxation.

The hand example also shows how this breaks down. For two flights of $60^\circ$, or 1.05 rad, the small-angle expression gives $e^{-1.10}=0.33$ instead of $0.25$. If $a$ lies between $90^\circ$ and $270^\circ$, $\cos a$ is negative and the mean changes sign after one flight, which no decaying exponential can do. The controlling number is the typical angle per flight, $w=\Omega_0\tau$.

## The algorithm in general

Now let collisions occur at a total rate $\Gamma$, independently of the past. Each is instantaneous and elastic, conserves spin, and turns the motion by an angle $\chi$ drawn from a density $P(\chi)$ that is even in $\chi$. All electrons share the same $k$, the Fermi wavenumber, so the gas is taken as degenerate. For each electron:

1. Draw $\varphi$ uniformly on the circle and set the initial spin.
2. Draw the time to the next collision, $t=-\ln u/\Gamma$, with $u$ uniform between 0 and 1. The probability that $t$ exceeds $T$ is that of $u<e^{-\Gamma T}$, which is $e^{-\Gamma T}$, as required.
3. If the collision comes before the next output time, rotate the spin by (1) up to the collision, add $\chi$ to $\varphi$, and return to step 2.
4. Otherwise rotate up to the output time and record the spin. Keep the collision time already drawn, and continue.

Since (1) solves the precession for any duration, there is no time step and no time-step error. The statistical error of a mean over $N$ electrons is the standard deviation of the recorded component divided by $\sqrt N$. At late times, spin directions spread evenly over the sphere would have $\langle S_z^2\rangle=1/3$, a standard deviation of $0.577$. The high-mobility run ends at $0.578$. The error then stays near $0.58/\sqrt N$ while the signal decays, which limits how long a decay can be followed.

Isotropic scattering uses a uniform $\chi$. A forward-peaked law that is easy to draw from is

$$\chi=2\arctan\!\left[\frac{1-g}{1+g}\tan(\pi v)\right],$$

with $v$ uniform between $-1/2$ and $1/2$. Inverting for $v$ and differentiating gives the density

$$P(\chi)=\frac{dv}{d\chi}=\frac{1}{2\pi}\,\frac{1-g^2}{1-2g\cos\chi+g^2}=\frac1{2\pi}\Big[1+2\sum_{m\ge1}g^m\cos m\chi\Big].$$

The last form follows by summing the geometric series in $ge^{i\chi}$. It shows that $\langle\cos\chi\rangle=g$.

## What the ensemble mean must do

Let $\mathbf S(\varphi,t)$ be the mean spin of the electrons moving along $\varphi$. Precession changes it, and collisions carry spin in from other directions and out again:

$$\frac{\partial\mathbf S}{\partial t}=\boldsymbol\Omega\times\mathbf S+\Gamma\left[\int P(\chi)\,\mathbf S(\varphi-\chi)\,d\chi-\mathbf S\right]. \tag{3}$$

For spins started along $z$, try

$$S_z=A(t),\qquad (S_x,S_y)=B(t)(\cos\varphi,\sin\varphi).$$

The collision term leaves $A$ alone, because $A$ does not depend on $\varphi$. For the in-plane part,

$$\int P(\chi)\cos(\varphi-\chi)\,d\chi=\langle\cos\chi\rangle\cos\varphi ,$$

since $\langle\sin\chi\rangle=0$ for even $P$. The same holds for $\sin\varphi$. Collisions therefore damp $B$ at the rate

$$\frac1\tau=\Gamma(1-\langle\cos\chi\rangle).$$

The mean velocity also varies as $(\cos\varphi,\sin\varphi)$ and decays at this same rate, so $\tau$ is the time in the mobility $\mu=e\tau/m$. For isotropic scattering it equals the mean flight time used above.

Precession adds $\Omega_0B$ to $\dot A$ and $-\Omega_0A$ to $\dot B$, as in the one-flight equations. The trial form is thus preserved in time:

$$\dot A=\Omega_0B,\qquad \dot B=-\Omega_0A-B/\tau .$$

Differentiating the first and inserting the second, with $\Omega_0B=\dot A$,

$$\ddot A+\frac{\dot A}{\tau}+\Omega_0^2A=0,\qquad A(0)=1,\quad \dot A(0)=0. \tag{4}$$

This is a damped oscillator. Within the model it holds for any $w$ and any even $P$, with the scattering entering through $\tau$ alone. Inserting $e^{st}$ gives $s=-1/(2\tau)\pm\kappa$, where $\kappa^2=1/(4\tau^2)-\Omega_0^2$. The condition $A(0)=1$ sets the coefficient of $\cosh\kappa t$ to 1. The condition $\dot A(0)=0$ requires $-1/(2\tau)+\kappa C=0$ for the coefficient $C$ of $\sinh\kappa t$. Hence

$$A=e^{-t/2\tau}\left[\cosh\kappa t+\frac{\sinh\kappa t}{2\kappa\tau}\right]. \tag{5}$$

## Overdamped side: a corrected rate

For $w<1/2$, $\kappa$ is real and the late decay has the rate

$$R=\frac{1-\sqrt{1-4w^2}}{2\tau}=\Omega_0^2\tau\,(1+w^2+\dots), \tag{6}$$

where $\sqrt{1-4x}=1-2x-2x^2-\dots$ was used with $x=w^2$. Formula (2) is the leading term.

To find where it is off by a given factor, set $r=R/R_{\rm DP}$. Then $\sqrt{1-4x}=1-2xr$. Squaring gives $-4x=-4xr+4x^2r^2$, so

$$w=\frac{\sqrt{r-1}}{r},\qquad 1\le r\le2 .$$

The upper limit comes from requiring $1-2xr\ge0$. The true rate exceeds (2) by 10% at $w=0.2875$ and is twice as large at $w=1/2$.

For the example, the density $10^{12}$ cm⁻² is $0.01$ nm⁻². Two spin states per wavevector give $k=\sqrt{2\pi\times0.01}=0.2507$ nm⁻¹. With $\alpha=5$ meV nm the splitting is $2\alpha k=2.507$ meV, which is $\Omega_0=3.808$ rad/ps. With $m=0.043\,m_e$, the mobility 2000 cm²/Vs gives $\tau=0.0489$ ps and $w=3.808\times0.0489=0.186$.

Formula (2) gives 0.709 ps⁻¹ and (6) gives 0.736 ps⁻¹. A simulation of 200000 electrons, with a straight line fitted to $\ln\langle S_z\rangle$ between $6\tau$ and $40\tau$, gives $0.7358\pm0.0030$ ps⁻¹. The error comes from the scatter of 20 separate batches. The fit agrees with (6) and lies about nine standard errors above (2), so the simulation resolves a correction of 4%.

The curve itself carries a further sign. At 0.489 ps the exact mean, 0.725, lies above the narrowing exponential, 0.707; at 1.956 ps it lies below, 0.246 against 0.250. By (5) the slow exponential has the amplitude $\tfrac12[1+1/(2\kappa\tau)]=\tfrac12[1+1/\sqrt{1-4w^2}]=1.04$. The curve starts with zero slope, because $S_k$ must first build up, and later falls faster than (2) predicts.

## Oscillating side: no single rate

For $w>1/2$ put $\kappa=i\nu$ with $\nu^2=\Omega_0^2-1/(4\tau^2)$. Equation (5) becomes

$$A=e^{-t/2\tau}\left[\cos\nu t+\frac{\sin\nu t}{2\nu\tau}\right].$$

In the derivative the two cosine terms, $\mp\cos\nu t/(2\tau)$, cancel. The sine terms combine to

$$\dot A=-\frac{\Omega_0^2}{\nu}\,e^{-t/2\tau}\sin\nu t .$$

The extrema therefore lie at $t_j=j\pi/\nu$, where

$$A(t_j)=(-1)^je^{-j\pi/(2\nu\tau)} .\tag{7}$$

At 20000 cm²/Vs, $\tau=0.489$ ps and $w=1.86$, so a spin turns by 107°, more than a right angle, in a flight of mean duration. With $\nu=3.668$ rad/ps the first minimum falls at $\pi/3.668=0.856$ ps. Its depth is $-e^{-0.856/0.978}=-0.417$. The simulation gives $-0.414\pm0.002$. This is the reversed polarization of the opening.

The envelope falls at $1/(2\tau)=1.02$ ps⁻¹. The first two simulated extrema give $1.007\pm0.014$ ps⁻¹, an error that treats them as independent. The envelope lifetime, $2\tau=0.98$ ps, is $2w^2=6.9$ times the narrowing lifetime.

The dependence on mobility has also reversed. Hold $\Omega_0$ fixed and write the overdamped rate as

$$R=\frac{2\Omega_0^2\tau}{1+\sqrt{1-4\Omega_0^2\tau^2}} .$$

It grows with $\tau$, since the numerator rises and the denominator falls, and reaches $\Omega_0$ at $w=1/2$. Beyond that the envelope rate $1/(2\tau)$ falls. The shortest late-time lifetime is therefore $1/\Omega_0=0.26$ ps, reached at 5370 cm²/Vs for this well. The true rate already exceeds the narrowing formula by 10% at 3088 cm²/Vs.

A simulated curve can thus be diagnosed in three steps:

- If the fitted late rate differs from $\Omega_0^2\tau$ by several of its standard errors, narrowing has failed at the precision of the run.
- If $\langle S_z\rangle$ changes sign by several standard errors, $w>1/2$ and one rate cannot describe the decay. If no sign change is seen, $w$ may still lie between 0.29 and 0.5, where the true rate exceeds (2) by 10% to 100%. It may also lie slightly above 0.5, where noise can hide the reversal: by (7), the first minimum at $w=0.55$ is only 0.001 deep.
- On the oscillating side, the spacing $\pi/\nu$ of successive extrema gives $\nu$. The size of their ratio, $e^{-\pi/(2\nu\tau)}$ by (7), then gives $\tau$.

## Which scattering time?

Equation (4) claims that $\tau$ matters and the mean flight time does not. As a test, the high-mobility run was repeated with $g=0.6$ and $\tau$ held at 0.489 ps, so that the mean flight time was $0.4\tau$. Over 40 output times, the largest deviation from (5) was 1.8 standard errors. With the flight time put in place of $\tau$, it was 245.

## Spin started in the plane

For a spin started along $x$, take isotropic scattering, with $\Gamma=1/\tau$. Let $\hat{\mathbf S}(\varphi,s)$ be the Laplace transform of $\mathbf S$, $\bar{\mathbf S}$ its mean over $\varphi$, and $q=s+1/\tau$. Equation (3) becomes

$$q\hat{\mathbf S}-\boldsymbol\Omega\times\hat{\mathbf S}=\mathbf V,\qquad \mathbf V=\mathbf S(0)+\bar{\mathbf S}/\tau .$$

The part of $\mathbf V$ along $\boldsymbol\Omega$ is divided by $q$. The perpendicular part $\mathbf V_\perp$ gives $(q\mathbf V_\perp+\boldsymbol\Omega\times\mathbf V_\perp)/(q^2+\Omega_0^2)$, as substitution confirms using $\boldsymbol\Omega\times(\boldsymbol\Omega\times\mathbf V_\perp)=-\Omega_0^2\mathbf V_\perp$.

With $\mathbf V$ along $x$, averaging over $\varphi$ gives each part the weight $\langle\sin^2\varphi\rangle=\langle\cos^2\varphi\rangle=1/2$. The $y$ and $z$ components average to zero. So $\bar S_x=hV$, with

$$h=\frac12\left[\frac1q+\frac q{q^2+\Omega_0^2}\right]=\frac{q^2+\Omega_0^2/2}{q(q^2+\Omega_0^2)} .$$

Since $V=1+\bar S_x/\tau$, we have $\bar S_x=h/(1-h/\tau)$. The decay rates follow from $h=\tau$. With $s$ measured in units of $1/\tau$ and $q=1+s$, this expands to

$$s^3+2s^2+(1+w^2)s+\tfrac12w^2=0 .\tag{8}$$

For small $w$ the slow root is $s\approx-w^2/2$, half the $z$ rate. At order $w^4$ the terms $2s^2=w^4/2$ and $w^2s=-w^4/2$ cancel, so the correction is much smaller than for $z$. At low mobility the narrowing and true lifetimes are both 2.82 ps.

For large $w$ the terms in $w^2$ dominate and $s\to-1/2$. The spin component perpendicular to the precession axis then averages out over the spread of flight times, while the component along the axis survives. With random axes, each flight retains on average half of the $x$ polarization. At high mobility the slow lifetime is 1.06 ps, against 0.28 ps from the narrowing formula.

## The model beside a real well

The numbers are rough values for an InGaAs well 15 nm wide at 10 K. At 2000 cm²/Vs, $k_F\ell=8.3$, with $\ell$ the mean free path, so quantum interference, absent here, has an expansion parameter of about 0.12. The spin splitting is 4.5% of the Fermi energy, 56 meV, and with hard walls the second subband would lie about 117 meV above the first. Finite barriers reduce this spacing, so it is an assumption that only the first subband is occupied.

One assumption that is clearly broken is that of a pure Rashba field. For growth along [001], with $x$ along [100], the crystal adds a Dresselhaus term, taken here with rough strength $\gamma=27$ meV nm³ and hard walls. Solving (3) with it at low mobility raises the $z$ rate by 3%. It changes the in-plane rate by −28% along [110] and +35% along [1$\bar1$0] (reversing the sign of either $\alpha$ or $\gamma$ exchanges the two, and the size of the difference grows with $\gamma$, which is poorly known), so the in-plane result above is a guide rather than a prediction. Finite barriers let the electron spread out, which weakens the Dresselhaus term. The electric field across the well that produces the Rashba term, of order 100 kV/cm for this $\alpha$, pushes the electron against one barrier and strengthens it again. The two effects are of similar size, so these percentages are neither upper nor lower bounds.

If $0.043\,m_e$ were the mass at the bottom of the subband instead of the mass at the Fermi level, $\tau$ at given mobility would rise by 10 to 15%, and the narrowing rate with it. Elliott–Yafet relaxation, in which collisions themselves flip spins, is of order 1% of the narrowing rate at low mobility, by a rough estimate.

At 10 K the thermal energy spread is 3% of the Fermi energy. At 300 K the degenerate-gas estimate of this spread, $\pi k_BT/\sqrt3$, gives 84%. That is too high, because energies cannot fall below the subband bottom, but the spread is still large and a single $k$ no longer represents the gas. By the degenerate-gas formula, used here beyond its range, electron–electron collisions then occur at a rate of order 20 ps⁻¹, but most of them deflect an electron by a small angle. What enters (4) is the rate weighted by $1-\cos\chi$, which is several times smaller, a few ps⁻¹. It is to be set against $1/\tau=20$ and 2 ps⁻¹ in the two cases. These collisions redirect electrons while conserving total momentum, so they shorten the $\tau$ of (4) without lowering the mobility: modestly at low mobility, and by a factor of order two at high mobility. The mobility limits found here therefore apply to a cold, degenerate gas, and their values are those of a pure Rashba field. The full values are in the numerical output below.

## Computed values

```
Inputs: n = 1.0e+12 cm^-2, m = 0.043 m_e, alpha = 5.0 meV nm
Inputs: well width = 15.0 nm, T = 10.0 K
Inputs (rough): gap 800.0 meV, split-off 350.0 meV, gamma 27.0 meV nm^3
Fermi wavenumber = 0.2507 nm^-1, Fermi energy = 55.67 meV
Spin splitting 2 alpha k = 2.507 meV, omega = 3.808 rad/ps
[low] mobility = 2000 cm2/Vs, tau = 0.0489 ps
[low] omega tau = 0.1862, free path = 33.0 nm, kF l = 8.3
[low] narrowing lifetime z = 1.4102 ps, in-plane = 2.8204 ps
[low] true slow in-plane lifetime = 2.8212 ps
[high] mobility = 20000 cm2/Vs, tau = 0.4890 ps
[high] omega tau = 1.8621, free path = 330.0 nm, kF l = 82.7
[high] narrowing lifetime z = 0.1410 ps, in-plane = 0.2820 ps
[high] true slow in-plane lifetime = 1.0597 ps
[low] electrons simulated = 200000
[low] z rate: narrowing = 0.7091, exact slow = 0.7356 ps^-1
[low] z rate: Monte Carlo = 0.7358 +- 0.0030 ps^-1
[low] exact slow z lifetime = 1.3595 ps
[low] t = 0.489 ps: Sz MC 0.7238 +- 0.0005, exact 0.7249, narrowing 0.7070
[low] t = 0.978 ps: Sz MC 0.5058 +- 0.0009, exact 0.5059, narrowing 0.4998
[low] t = 1.956 ps: Sz MC 0.2462 +- 0.0012, exact 0.2464, narrowing 0.2498
[high] electrons simulated = 100000, oscillation nu = 3.668 rad/ps
[high] t = 0.428 ps: Sz MC 0.1794 +- 0.0010, exact 0.1799, narrowing 4.8e-02
[high] t = 0.856 ps: Sz MC -0.4141 +- 0.0019, exact -0.4166, narrowing 2.3e-03
[high] t = 1.713 ps: Sz MC 0.1748 +- 0.0019, exact 0.1735, narrowing 5.3e-06
[high] envelope rate: MC 1.007 +- 0.014, 1/(2 tau) = 1.023 ps^-1
[high] envelope lifetime 2 tau = 0.978 ps, over narrowing lifetime = 6.93
[high] late single-spin standard deviation = 0.5783
Forward scattering, mean cosine 0.6: largest deviation in standard errors
  with momentum time 1.8, with mean flight time 245
10% error of narrowing rate: omega tau = 0.2875, mobility = 3088 cm2/Vs
Onset of oscillation: omega tau = 0.5, mobility = 5370 cm2/Vs
Shortest asymptotic z lifetime 1/omega = 0.2626 ps
Neglected effects:
  Dresselhaus, low mobility, z rate change = +3.1 %
  same, spin along [110] -27.9 %, along [1-10] +34.6 %
  spin splitting / Fermi energy = 0.045
  10 K: relative energy spread 0.028, e-e rate (order) 0.020 ps^-1
  300 K: relative energy spread 0.842, e-e rate (order) 18.238 ps^-1
  collision rates 1/tau: low 20.45, high 2.05 ps^-1
  nonparabolic mass shift 2 E_F/gap (order) = 0.139
  second subband above first (hard wall) = 117 meV
  Elliott-Yafet / narrowing rate, low mobility (order) = 0.013
```
